# Comment on assigning one oxygen-vacancy energy to polar hafnia: verification in Python

```python
"""
Oxygen vacancies in polar Pca2_1 hafnia: two site classes, two sets of energies.

Result under test: for dilute vacancies on site class s (3 or 4 Hf neighbours),
    w_s = sum_q g_q exp(-E_s^q / kT),   n_s = N_s w_s,
    E_s^q = E_s^q(0) + q E_F + mu_O.
q: vacancy charge; g_q: spin degeneracy; E_F: Fermi level above valence edge;
mu_O: oxygen chemical potential relative to half O2; N_s: site density.
The lattice is rough and rounded; defect energies are round model parameters.
Energies are in eV, lengths in angstrom unless a name states another unit.
"""
from itertools import product
from math import comb
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc

KB = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom

# Crystal generated from one Hf and two O positions
cell = np.array([5.2, 5.0, 5.1])
volume = np.prod(cell)


def orbit(position):
    x, y, z = position
    points = [[x, y, z], [-x, -y, z + 0.5],
              [x + 0.5, -y, z], [0.5 - x, y, z + 0.5]]
    return np.array(points) % 1.0


hf = orbit([0.03, 0.27, 0.25])
o3 = orbit([0.36, 0.07, 0.11])
o4 = orbit([0.23, 0.54, 0.00])
atoms = np.vstack([hf, o3, o4])
ion_charge = np.array([4.0] * 4 + [-2.0] * 8)
images = np.array(list(product(range(-3, 4), repeat=3)))


def distances(first, second):
    delta = first[:, None, None] - second[None, :, None] + images
    return np.linalg.norm(delta * cell, axis=-1)


bonds3 = np.sort(distances(o3, hf).reshape(4, -1), axis=1)
bonds4 = np.sort(distances(o4, hf).reshape(4, -1), axis=1)
bond_cutoff = 2.7
coord3 = np.sum(bonds3 < bond_cutoff, axis=1)
coord4 = np.sum(bonds4 < bond_cutoff, axis=1)
assert np.all(coord3 == 3) and np.all(coord4 == 4)
hop_length = distances(o3, o4).min()


def site_potentials(alpha):
    """Ewald potentials in volts with the average macroscopic field zero."""
    r = distances(atoms, atoms)
    nonself = r > 1e-8
    kernel = np.where(nonself, erfc(alpha * r) / np.where(nonself, r, 1), 0)
    real = np.einsum("ijn,j->i", kernel, ion_charge)
    integers = np.array([v for v in product(range(-8, 9), repeat=3) if any(v)])
    g2 = np.sum((2 * np.pi * integers / cell) ** 2, axis=1)
    phase = np.exp(2j * np.pi * atoms @ integers.T)
    structure = ion_charge @ phase
    factor = np.exp(-g2 / (4 * alpha**2)) / g2
    recip = 4 * np.pi / volume * np.real(phase @ (factor * structure.conj()))
    return COULOMB * (real + recip - 2 * alpha * ion_charge / np.sqrt(np.pi))


potential = site_potentials(0.4)
assert np.allclose(potential, site_potentials(0.6), atol=1e-7, rtol=0)
assert np.ptp(potential[4:8]) < 1e-7 and np.ptp(potential[8:12]) < 1e-7
assert abs(potential[4] - potential[8]) > 0.01

# Model defect energies: rows are site classes 3 and 4, columns q = 0, 1, 2
charges = np.array([0, 1, 2])
degeneracy = np.array([1, 2, 1])
energy_zero = np.array([[6.5, 2.7, -1.3], [6.4, 3.0, -0.6]])
anneal_temp = 900.0
room_temp = 300.0
kt = KB * anneal_temp
mu_oxygen = -5.0
site_density = 4 / (volume * 1e-24)  # cm^-3 in each class


def energies(fermi, mu=mu_oxygen):
    return energy_zero + charges * fermi + mu


def state_weights(fermi, beta=1 / kt, mu=mu_oxygen):
    return degeneracy * np.exp(-beta * energies(fermi, mu))


# Sum over every filled/vacant/charged state of the eight oxygen sites
choices = np.indices((4,) * 8).reshape(8, -1)


def enumerated_occupation(fermi, mu):
    total_energy = np.zeros(choices.shape[1])
    multiplicity = np.ones(choices.shape[1])
    for site in range(8):
        table = np.r_[0.0, energies(fermi, mu)[site // 4]]
        total_energy += table[choices[site]]
        multiplicity *= np.r_[1, degeneracy][choices[site]]
    probability = multiplicity * np.exp(-total_energy / kt)
    probability /= probability.sum()
    vacant = choices > 0
    return np.array([np.sum(probability * vacant[:4].mean(axis=0)),
                     np.sum(probability * vacant[4:].mean(axis=0))])


for fermi, mu in [(3.6, -5.7), (3.6, mu_oxygen), (4.5, mu_oxygen)]:
    w = state_weights(fermi, mu=mu).sum(axis=1)
    assert np.allclose(enumerated_occupation(fermi, mu), w / (1 + w),
                       rtol=1e-9, atol=0)
    if mu == mu_oxygen:
        assert np.allclose(enumerated_occupation(fermi, mu), w,
                           rtol=1e-4, atol=0)

# Fixed number of neutral vacancies, counted arrangement by arrangement
neutral_gap = energy_zero[0, 0] - energy_zero[1, 0]
sites_per_class, vacancy_count = 4000, 4
on_four = np.arange(vacancy_count + 1)
ways = np.array([comb(sites_per_class, int(m)) *
                 comb(sites_per_class, int(vacancy_count - m))
                 for m in on_four], dtype=float)
canonical = ways * np.exp(on_four * neutral_gap / kt)
counted_fraction = np.sum(on_four * canonical) / canonical.sum() / vacancy_count


def neutral_fraction(gap, temperature):
    return 1 / (1 + np.exp(-gap / (KB * temperature)))


# Finite lattice causes a relative correction of order vacancy_count/sites
assert abs(counted_fraction - neutral_fraction(neutral_gap, anneal_temp)) < 1e-3


def mean_charges(fermi):
    w = state_weights(fermi)
    return (w @ charges) / w.sum(axis=1)


def log_ratio(fermi):
    w = state_weights(fermi).sum(axis=1)
    return np.log(w[0] / w[1])


for fermi in np.linspace(3.0, 4.5, 31):
    step = 1e-4
    slope = (log_ratio(fermi + step) - log_ratio(fermi - step)) / (2 * step)
    q3, q4 = mean_charges(fermi)
    assert abs(slope + (q3 - q4) / kt) < 1e-4
    assert q3 > q4
crossing = brentq(log_ratio, 3.0, 4.5)
ground_crossing = brentq(
    lambda ef: energies(ef)[0].min() - energies(ef)[1].min(), 3.0, 4.5)

print(f"Cell edges a, b, c: {cell[0]:.1f}, {cell[1]:.1f}, {cell[2]:.1f} angstrom")
print(f"Hf neighbours of the two O classes: {coord3[0]}, {coord4[0]}")
print(f"Class 3: longest bond {bonds3[0,2]:.2f}, next Hf {bonds3[0,3]:.2f} angstrom")
print(f"Class 4: longest bond {bonds4[0,3]:.2f}, next Hf {bonds4[0,4]:.2f} angstrom")
print(f"Ionic potentials, classes 3 and 4: {potential[4]:.3f}, {potential[8]:.3f} V")
print(f"Site density in each class: {site_density:.3e} cm^-3")
print(f"Anneal temperature and kT: {anneal_temp:.0f} K, {kt:.5f} eV")
print(f"Oxygen chemical potential: {mu_oxygen:.2f} eV")
for label, row in zip((3, 4), energy_zero):
    print(f"Class {label} input energies q=0,1,2 at E_F=mu_O=0: "
          f"{row[0]:.2f}, {row[1]:.2f}, {row[2]:.2f} eV")

case_density = []
for fermi in (3.6, 4.5):
    e = energies(fermi)
    states = state_weights(fermi)
    w = states.sum(axis=1)
    density = site_density * w
    case_density.append(density.sum())
    site_free = -kt * np.log(w)
    g_eff = -kt * np.log(w.mean())
    half_gap = (site_free[0] - site_free[1]) / 2
    closed_g = site_free.mean() - kt * np.log(np.cosh(half_gap / kt))
    assert abs(g_eff - closed_g) < 1e-10
    h_eff = np.sum(states * e) / states.sum()
    beta, step = 1 / kt, 1e-4
    h_numeric = -(np.log(state_weights(fermi, beta + step).sum()) -
                  np.log(state_weights(fermi, beta - step).sum())) / (2 * step)
    assert abs(h_eff - h_numeric) < 1e-6
    mean_ratio = np.exp(-site_free.mean() / kt) / w.mean()
    low_ratio = np.exp(-site_free.min() / kt) / w.mean()
    assert abs(1 / mean_ratio - np.cosh(half_gap / kt)) < 1e-9 / mean_ratio
    assert 1 <= low_ratio <= 2
    q_mean = mean_charges(fermi)
    likely = charges[np.argmax(states, axis=1)]
    print(f"--- Fermi level {fermi:.2f} eV ---")
    for i, label in enumerate((3, 4)):
        print(f"Class {label} energies q=0,1,2: "
              f"{e[i,0]:.2f}, {e[i,1]:.2f}, {e[i,2]:.2f} eV")
    print(f"Site free energies G3, G4: {site_free[0]:.4f}, {site_free[1]:.4f} eV")
    print(f"Vacancy densities n3, n4: {density[0]:.3e}, {density[1]:.3e} cm^-3")
    print(f"Fractions f3, f4: {w[0]/w.sum():.5f}, {w[1]/w.sum():.5f}")
    print(f"Mean charges, classes 3 and 4: {q_mean[0]:.3f}, {q_mean[1]:.3f} e")
    print(f"Most probable charges, classes 3 and 4: {likely[0]}, {likely[1]} e")
    print(f"Effective G and Arrhenius slope H: {g_eff:.4f}, {h_eff:.4f} eV")
    print(f"Density ratio to true, mean G / lowest G: {mean_ratio:.4f}, {low_ratio:.4f}")

print("--- Site preference and limits ---")
print(f"Equal-population Fermi level at 900 K: {crossing:.4f} eV")
print(f"Lowest-energy crossing Fermi level: {ground_crossing:.4f} eV")
print(f"Neutral class-4 fraction, formula / counted: "
      f"{neutral_fraction(neutral_gap, anneal_temp):.4f}, {counted_fraction:.4f}")
print(f"Neutral class-4 equilibrium fraction at 300 K: "
      f"{neutral_fraction(neutral_gap, room_temp):.4f}")
gap_error = 0.1
print(f"Neutral class-4 fraction at 900 K, gap -/+ {gap_error:.1f} eV: "
      f"{neutral_fraction(neutral_gap-gap_error, anneal_temp):.3f}, "
      f"{neutral_fraction(neutral_gap+gap_error, anneal_temp):.3f}")
print(f"Energy shift from 1 k_B entropy difference at 900 K: {kt:.4f} eV")

field_mv_cm = 2.0
field_shift = 2 * field_mv_cm * 1e8 * hop_length * 1e-10
print(f"Nearest distance between O classes: {hop_length:.2f} angstrom")
print(f"Upper 2+ site shift at {field_mv_cm:.1f} MV/cm: {field_shift:.3f} eV")

film_nm, permittivity, defective_density = 10.0, 25.0, 1e20
print(f"Film thickness and relative permittivity: {film_nm:.0f} nm, {permittivity:.0f}")
for density_cm3 in (case_density[0], defective_density):
    separation_nm = density_cm3 ** (-1 / 3) * 1e7
    repulsion = 4 * COULOMB / (permittivity * separation_nm * 10)
    bending = (2 * const.e * density_cm3 * 1e6 * (film_nm * 1e-9) ** 2 /
               (8 * permittivity * const.epsilon_0))
    print(f"At {density_cm3:.2e} cm^-3: spacing {separation_nm:.2f} nm, "
          f"2+ repulsion {repulsion:.4f} eV, band bending {bending:.4f} V")

attempt_rate, anneal_seconds = 1e13, 60.0
print(f"Attempt rate and anneal time: {attempt_rate:.0e} s^-1, {anneal_seconds:.0f} s")
for label, barrier in (("2+", 0.7), ("neutral", 2.4)):
    hops = attempt_rate * anneal_seconds * np.exp(-barrier / kt)
    waiting = np.exp(barrier / (KB * room_temp)) / attempt_rate
    assert hops > 1
    print(f"{label} barrier {barrier:.1f} eV: {hops:.2e} anneal hops, "
          f"300 K wait {waiting:.2e} s")

print("finished without a failed check")
```

Output:

```
Cell edges a, b, c: 5.2, 5.0, 5.1 angstrom
Hf neighbours of the two O classes: 3, 4
Class 3: longest bond 2.17, next Hf 3.22 angstrom
Class 4: longest bond 2.24, next Hf 3.97 angstrom
Ionic potentials, classes 3 and 4: 22.615, 24.511 V
Site density in each class: 3.017e+22 cm^-3
Anneal temperature and kT: 900 K, 0.07756 eV
Oxygen chemical potential: -5.00 eV
Class 3 input energies q=0,1,2 at E_F=mu_O=0: 6.50, 2.70, -1.30 eV
Class 4 input energies q=0,1,2 at E_F=mu_O=0: 6.40, 3.00, -0.60 eV
--- Fermi level 3.60 eV ---
Class 3 energies q=0,1,2: 1.50, 1.30, 0.90 eV
Class 4 energies q=0,1,2: 1.40, 1.60, 1.60 eV
Site free energies G3, G4: 0.8991, 1.3841 eV
Vacancy densities n3, n4: 2.785e+17, 5.357e+14 cm^-3
Fractions f3, f4: 0.99808, 0.00192
Mean charges, classes 3 and 4: 1.988, 0.247 e
Most probable charges, classes 3 and 4: 2, 0 e
Effective G and Arrhenius slope H: 0.9527, 0.9058 eV
Density ratio to true, mean G / lowest G: 0.0875, 1.9962
--- Fermi level 4.50 eV ---
Class 3 energies q=0,1,2: 1.50, 2.20, 2.70 eV
Class 4 energies q=0,1,2: 1.40, 2.50, 3.40 eV
Site free energies G3, G4: 1.5000, 1.4000 eV
Vacancy densities n3, n4: 1.202e+14, 4.364e+14 cm^-3
Fractions f3, f4: 0.21600, 0.78400
Mean charges, classes 3 and 4: 0.000, 0.000 e
Most probable charges, classes 3 and 4: 0, 0 e
Effective G and Arrhenius slope H: 1.4349, 1.4216 eV
Density ratio to true, mean G / lowest G: 0.8230, 1.5680
--- Site preference and limits ---
Equal-population Fermi level at 900 K: 3.8753 eV
Lowest-energy crossing Fermi level: 3.8500 eV
Neutral class-4 fraction, formula / counted: 0.7840, 0.7840
Neutral class-4 equilibrium fraction at 300 K: 0.9795
Neutral class-4 fraction at 900 K, gap -/+ 0.1 eV: 0.500, 0.929
Energy shift from 1 k_B entropy difference at 900 K: 0.0776 eV
Nearest distance between O classes: 2.51 angstrom
Upper 2+ site shift at 2.0 MV/cm: 0.100 eV
Film thickness and relative permittivity: 10 nm, 25
At 2.79e+17 cm^-3: spacing 15.30 nm, 2+ repulsion 0.0151 eV, band bending 0.0051 V
At 1.00e+20 cm^-3: spacing 2.15 nm, 2+ repulsion 0.1069 eV, band bending 1.8095 V
Attempt rate and anneal time: 1e+13 s^-1, 60 s
2+ barrier 0.7 eV: 7.22e+10 anneal hops, 300 K wait 5.75e-02 s
neutral barrier 2.4 eV: 2.18e+01 anneal hops, 300 K wait 2.08e+27 s
finished without a failed check
```
